**Mode counts of a ten-site hard-wall lead**

The program examines a square-lattice lead with M = 10 sites across, spacing a and nearest-neighbour matrix element −t, with energy E measured from the onsite energy. It finds 3 propagating modes per spin at E = −3t and 10 at E = 0. It asserts that these counts agree between the analytic condition, the transfer-matrix eigenvalues and the crossings of the diagonalized bands, and that the Green-function transmission matches them within 0.0001. It also asserts the decay rates of closed modes, the group velocities, the general counting rule at 60 energies and the thermal averages. For a 110 nm strip with rough InSb parameters, t is 19.05 meV and the ideal resistances for 3 and 10 modes are 4302 and 1291 ohm. The continuum strip and a 1 nm mesh both give 3 and 7 modes at the same two energies, so the count of ten belongs to the coarse lattice. Rashba coupling of 0.010 eV nm leaves the lattice totals for both spins at 6 and 20.

## Check in Python

```python
# Result under test: a hard-wall square-lattice lead, M = 10 sites wide, has
# 3 propagating modes per spin at E = -3t and 10 at E = 0 (E from onsite energy).
# t: hopping strength (matrix element -t), a: spacing, k: wave number along lead,
# theta_n = n*pi/(M+1): transverse phase of mode n. Matrices are in units of t.
# Example: rough InSb quantum-well parameters on a 10 nm numerical mesh.
import numpy as np
from scipy import constants as const
from scipy.special import expit

M = 10
n = np.arange(1, M + 1)
theta = n * np.pi / (M + 1)
H0 = -(np.eye(M, k=1) + np.eye(M, k=-1))
I = np.eye(M)


def count_formula(E):
    """Number of positive integers below the limiting mode index."""
    limit = (M + 1) / np.pi * np.arccos(np.abs(E) / 2 - 1)
    return np.ceil(limit - 1e-12).astype(int) - 1


def bloch(k):
    return H0 - 2 * np.cos(k) * I


k_grid = np.linspace(-np.pi, np.pi, 401)


def count_crossings(bands, E):
    """Half of all band crossings in one Brillouin zone = right movers."""
    below = np.sum(bands < E, axis=1)
    return int(np.sum(np.abs(np.diff(below)))) // 2


def transmission(E, eta=1e-6):
    """Landauer transmission of one lead cell between two half-infinite leads."""
    z = (E + 1j * eta) * I
    surface = H0.astype(complex)
    bulk = H0.astype(complex)
    right = -I.astype(complex)
    left = -I.astype(complex)
    for _ in range(60):
        g = np.linalg.inv(z - bulk)
        rl = right @ g @ left
        lr = left @ g @ right
        surface = surface + rl
        bulk = bulk + rl + lr
        right = right @ g @ right
        left = left @ g @ left
        if max(np.abs(right).max(), np.abs(left).max()) < 1e-14:
            break
    else:
        raise RuntimeError("surface Green function did not converge")
    sigma = np.linalg.inv(z - surface)   # coupling matrices are -I on both sides
    gamma = 1j * (sigma - sigma.conj().T)
    G = np.linalg.inv(z - H0 - 2 * sigma)
    return np.trace(gamma @ G @ gamma @ G.conj().T).real


# Transverse energies and the count over the whole band
assert np.allclose(np.linalg.eigvalsh(H0), -2 * np.cos(theta), atol=1e-12)
bands = np.array([np.linalg.eigvalsh(bloch(k)) for k in k_grid])
for E in np.linspace(-3.93, 3.91, 60):
    assert count_crossings(bands, E) == count_formula(E)

# Detailed tests at the two requested energies
results = {}
for E, expected in ((-3.0, 3), (0.0, 10)):
    cos_k = -E / 2 - np.cos(theta)
    is_open = np.abs(cos_k) < 1
    transfer = np.block([[H0 - E * I, -I], [I, np.zeros((M, M))]])
    growth = np.abs(np.log(np.abs(np.linalg.eigvals(transfer))))
    n_transfer = int(np.sum(growth < 1e-8)) // 2
    n_bands = count_crossings(bands, E)
    T = transmission(E)
    assert n_transfer == n_bands == is_open.sum() == count_formula(E) == expected
    assert abs(T - expected) < 1e-4   # small imaginary energy in Green function
    decay = np.arccosh(np.abs(cos_k[~is_open]))
    numeric_decay = np.sort(growth[growth >= 1e-8])
    assert np.allclose(numeric_decay, np.sort(np.repeat(decay, 2)), atol=1e-8)
    ka = np.arccos(cos_k[is_open])
    step = 1e-5
    for mode, k in zip(n[is_open], ka):
        assert abs(np.linalg.eigvalsh(bloch(k))[mode - 1] - E) < 1e-10
        up = np.linalg.eigvalsh(bloch(k + step))[mode - 1]
        down = np.linalg.eigvalsh(bloch(k - step))[mode - 1]
        assert abs((up - down) / (2 * step) - 2 * np.sin(k)) < 1e-7
    results[E] = (n[is_open], cos_k[is_open], ka, decay, n_transfer, n_bands, T)

# Example parameters (rough InSb values) and derived scales
a = 10e-9
m_edge, m_bulk = 0.020, 0.014
gap = 0.23            # eV, low temperature
rashba = 0.01         # eV nm
t = const.hbar**2 / (2 * m_edge * const.m_e * a**2) / const.e   # eV
t_meV = 1e3 * t
v_unit = 2 * t * const.e * a / const.hbar
R_unit = const.h / (2 * const.e**2)
bottom = -2 - 2 * np.cos(theta)
top = 2 - 2 * np.cos(theta)

print(f"Sites across: {M}; mesh spacing: {a*1e9:.0f} nm; "
      f"hard-wall width: {(M+1)*a*1e9:.0f} nm")
print(f"In-plane mass: {m_edge:.3f} m_e; bulk edge mass: {m_bulk:.3f} m_e")
print(f"Hopping t: {t_meV:.2f} meV; velocity scale 2ta/hbar: {v_unit:.3e} m/s")
print("Mode thresholds: n, cos(theta_n), E/t from onsite, meV above band bottom -4t")
for i in range(M):
    print(f"  {n[i]:2d}  {np.cos(theta[i]):8.4f}  {bottom[i]:8.4f}"
          f"  {(bottom[i]+4)*t_meV:8.2f}")
for E in (-3.0, 0.0):
    modes, ck, ka, decay, nt, nb, T = results[E]
    print(f"E = {E:.0f} t, i.e. {(E+4)*t_meV:.2f} meV above band bottom -4t")
    limit = (M + 1) / np.pi * np.arccos(abs(E) / 2 - 1)
    print(f"  limiting n: {limit:.4f}; modes per spin: {len(modes)}; "
          f"both spins: {2*len(modes)}")
    print(f"  counts: transfer matrix {nt}, band crossings {nb}; "
          f"Green-function transmission {T:.5f}")
    print("  n, cos(ka), ka (rad), lattice velocity (1e5 m/s)")
    for mode, c, k in zip(modes, ck, ka):
        print(f"  {mode:2d}  {c:8.4f}  {k:7.4f}  {v_unit*np.sin(k)/1e5:7.3f}")
    if len(decay):
        print(f"  first closed mode: lattice amplitude decay length {a*1e9/decay.min():.1f} nm")
    print(f"  ideal resistance, both spins: {R_unit/len(modes):.1f} ohm")

# Continuum strip and ten-times finer mesh at the same width and energy
fine = 10
n_fine = np.arange(1, fine * (M + 1))
fine_size = len(n_fine)
H_fine = fine**2 * (2 * np.eye(fine_size) - np.eye(fine_size, k=1)
                    - np.eye(fine_size, k=-1))
fine_thresholds = np.linalg.eigvalsh(H_fine)


# Kane relation: energy*(1 + energy/gap) = hbar^2 K^2 / (2 m_bulk)
def kane(energy):
    return energy * (1 + energy / gap)


E1 = gap / 2 * (m_edge / m_bulk - 1)   # vertical level giving the in-plane mass
h = 1e-6
mass_ratio = (kane(E1 + h) - kane(E1 - h)) / (2 * h)
assert abs(mass_ratio - m_edge / m_bulk) < 1e-7
bulk_scale = const.hbar**2 / (2 * m_bulk * const.m_e) / const.e   # eV m^2
well = np.pi * np.sqrt(bulk_scale / kane(E1))
E2 = gap / 2 * (np.sqrt(1 + 16 * kane(E1) / gap) - 1)
assert E2 - E1 > 4 * t   # with infinite well barriers, both example energies lie below the second subband

# Rashba coupling on the same lattice
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
ky = -0.5j * (np.eye(M, k=1) - np.eye(M, k=-1))
r = rashba / (a * 1e9 * t)
spin_bands = np.array([np.linalg.eigvalsh(
    np.kron(bloch(k), np.eye(2)) + r * (np.kron(ky, sx) - np.sin(k) * np.kron(I, sy)))
    for k in k_grid])

print(f"Rough gap: {gap:.2f} eV; Rashba parameter: {rashba:.3f} eV nm")
print(f"Hard-wall well thickness: {well*1e9:.1f} nm; second vertical subband: "
      f"{(E2-E1)*1e3:.1f} meV above first")
energies = np.linspace(-4, 4, 400001)
counts = count_formula(energies)
for E in (-3.0, 0.0):
    above = (E + 4) * t
    cont = (M + 1) / np.pi * np.sqrt(E + 4)
    n_cont = int(np.ceil(cont)) - 1
    n_fine_open = int(np.sum(fine_thresholds < E + 4))
    assert n_fine_open == n_cont
    K2 = (kane(E1 + above) - kane(E1)) / bulk_scale
    kane_limit = (M + 1) * a * np.sqrt(K2) / np.pi
    n_rashba = count_crossings(spin_bands, E)
    assert n_rashba == 2 * len(results[E][0])
    print(f"Checks at E = {E:.0f} t: continuum limiting n {cont:.3f}, modes {n_cont}; "
          f"1 nm mesh modes {n_fine_open}")
    print(f"  nonparabolic limiting n {kane_limit:.3f}, modes "
          f"{int(np.ceil(kane_limit))-1}; lattice Rashba total, both spins {n_rashba}")
    margin = np.min(np.abs(np.concatenate([bottom, top]) - E)) * t_meV
    averages = []
    for temp in (4.0, 300.0):
        kT = const.k * temp / const.e / t
        mean = np.sum(expit((E - bottom) / kT) - expit((E - top) / kT))
        f = expit((E - energies) / kT)
        quad = np.trapezoid(counts * f * (1 - f) / kT, energies) \
            if hasattr(np, "trapezoid") else np.trapz(counts * f * (1 - f) / kT, energies)
        assert abs(mean - quad) < 2e-3   # step edges on a finite energy grid
        averages.append(mean)
    print(f"  lattice: nearest band edge {margin:.2f} meV away; thermal mean modes per spin: "
          f"4 K {averages[0]:.4f}, 300 K {averages[1]:.3f}")
print(f"Thermal energy kT: 4 K {const.k*4/const.e*1e3:.3f} meV, "
      f"300 K {const.k*300/const.e*1e3:.2f} meV")
print("success")
```

Output:

```
Sites across: 10; mesh spacing: 10 nm; hard-wall width: 110 nm
In-plane mass: 0.020 m_e; bulk edge mass: 0.014 m_e
Hopping t: 19.05 meV; velocity scale 2ta/hbar: 5.788e+05 m/s
Mode thresholds: n, cos(theta_n), E/t from onsite, meV above band bottom -4t
   1    0.9595   -3.9190      1.54
   2    0.8413   -3.6825      6.05
   3    0.6549   -3.3097     13.15
   4    0.4154   -2.8308     22.27
   5    0.1423   -2.2846     32.68
   6   -0.1423   -1.7154     43.52
   7   -0.4154   -1.1692     53.93
   8   -0.6549   -0.6903     63.05
   9   -0.8413   -0.3175     70.15
  10   -0.9595   -0.0810     74.66
E = -3 t, i.e. 19.05 meV above band bottom -4t
  limiting n: 3.6667; modes per spin: 3; both spins: 6
  counts: transfer matrix 3, band crossings 3; Green-function transmission 3.00000
  n, cos(ka), ka (rad), lattice velocity (1e5 m/s)
   1    0.5405   0.9998    4.870
   2    0.6587   0.8516    4.355
   3    0.8451   0.5640    3.094
  first closed mode: lattice amplitude decay length 24.5 nm
  ideal resistance, both spins: 4302.1 ohm
E = 0 t, i.e. 76.20 meV above band bottom -4t
  limiting n: 11.0000; modes per spin: 10; both spins: 20
  counts: transfer matrix 10, band crossings 10; Green-function transmission 9.99998
  n, cos(ka), ka (rad), lattice velocity (1e5 m/s)
   1   -0.9595   2.8560    1.631
   2   -0.8413   2.5704    3.129
   3   -0.6549   2.2848    4.375
   4   -0.4154   1.9992    5.265
   5   -0.1423   1.7136    5.729
   6    0.1423   1.4280    5.729
   7    0.4154   1.1424    5.265
   8    0.6549   0.8568    4.375
   9    0.8413   0.5712    3.129
  10    0.9595   0.2856    1.631
  ideal resistance, both spins: 1290.6 ohm
Rough gap: 0.23 eV; Rashba parameter: 0.010 eV nm
Hard-wall well thickness: 21.2 nm; second vertical subband: 97.0 meV above first
Checks at E = -3 t: continuum limiting n 3.501, modes 3; 1 nm mesh modes 3
  nonparabolic limiting n 3.601, modes 3; lattice Rashba total, both spins 6
  lattice: nearest band edge 3.22 meV away; thermal mean modes per spin: 4 K 3.0001, 300 K 3.183
Checks at E = 0 t: continuum limiting n 7.003, modes 7; 1 nm mesh modes 7
  nonparabolic limiting n 7.773, modes 7; lattice Rashba total, both spins 20
  lattice: nearest band edge 1.54 meV away; thermal mean modes per spin: 4 K 9.9775, 300 K 5.436
Thermal energy kT: 4 K 0.345 meV, 300 K 25.85 meV
success
```
